# Inverted Valence Spin-Orbit Splitting from p–d Mixing in Zincblende Crystals: a program that tests the result

```python
# Result under test: zone-centre valence spin-orbit splitting in zincblende,
#   Delta = E(Gamma8 quartet) - E(Gamma7 doublet)
#         = (3/2) (w_p zeta_p - w_d zeta_d)  to first order in spin-orbit.
# w_p, w_d: anion-p and metal-d weights of the upper p-d triplet.
# zeta_p, zeta_d: one-electron spin-orbit constants in zeta L.S (eV).
# M: p-t2 coupling at k=0; E_p, E_d, E_e: p, d(t2), d(e) energies (eV).
# Negative Delta means inverted order, with the doublet on top.
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as charge
from scipy.optimize import brentq

# Real orbitals with equal norm on the sphere
x, y, z = sp.symbols("x y z", real=True)
xyz = (x, y, z)
p_orbitals = [sp.sqrt(3) * q for q in xyz]
d_orbitals = [sp.sqrt(15) * y * z, sp.sqrt(15) * z * x,
              sp.sqrt(15) * x * y, sp.sqrt(15) * (x**2 - y**2) / 2,
              sp.sqrt(5) * (2 * z**2 - x**2 - y**2) / 2]
points = np.random.default_rng(4).normal(size=(60, 3))


def sample(functions, r):
    columns = []
    for f in functions:
        values = sp.lambdify(xyz, f, "numpy")(r[:, 0], r[:, 1], r[:, 2])
        columns.append(np.asarray(values) * np.ones(len(r)))
    return np.array(columns, dtype=float).T


def angular_momentum(functions):
    """Matrices of L = -i r x grad, found by differentiation."""
    basis = sample(functions, points)
    result = []
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        images = [xyz[b] * sp.diff(f, xyz[c]) - xyz[c] * sp.diff(f, xyz[b])
                  for f in functions]
        coefficients = np.linalg.lstsq(basis, sample(images, points),
                                       rcond=None)[0]
        result.append(-1j * coefficients)
    return result


L_p = angular_momentum(p_orbitals)
L_d = angular_momentum(d_orbitals)
for a in range(3):
    assert np.allclose(L_d[a][:3, :3], -L_p[a], atol=1e-10)
spin = [np.array(m, dtype=complex) / 2 for m in
        ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
LS_p = sum(np.kron(L_p[a], spin[a]) for a in range(3))
LS_d = sum(np.kron(L_d[a], spin[a]) for a in range(3))
p_levels = np.linalg.eigvalsh(LS_p)
t2_levels = np.linalg.eigvalsh(LS_d[:6, :6])
assert np.allclose(p_levels, [-1] * 2 + [0.5] * 4)
assert np.allclose(t2_levels, [-0.5] * 4 + [1] * 2)


def bond_hopping(direction, v_sigma, v_pi):
    """p-d hopping built from orbitals rotated to the bond axis."""
    axis = np.array(direction, dtype=float)
    axis /= np.linalg.norm(axis)
    trial = np.eye(3)[np.argmin(abs(axis))]
    first = np.cross(trial, axis)
    first /= np.linalg.norm(first)
    frame = np.array([first, np.cross(axis, first), axis]).T
    rotated = points @ frame
    P = np.linalg.lstsq(sample(p_orbitals, points),
                        sample(p_orbitals, rotated), rcond=None)[0]
    D = np.linalg.lstsq(sample(d_orbitals, points),
                        sample(d_orbitals, rotated), rcond=None)[0]
    return (v_sigma * np.outer(P[:, 2], D[:, 4])
            + v_pi * (np.outer(P[:, 0], D[:, 1])
                      + np.outer(P[:, 1], D[:, 0])))


# Rough round parameters in the CuCl regime
E_p, E_d, E_e = -2.0, 0.0, 0.0
zeta_p, zeta_d = 0.07, 0.10
V_sigma, V_pi = -0.85, 0.40
tetrahedron = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
octahedron = [(1, 0, 0), (-1, 0, 0), (0, 1, 0),
              (0, -1, 0), (0, 0, 1), (0, 0, -1)]
hop = sum(bond_hopping(u, V_sigma, V_pi) for u in tetrahedron)
hop_octahedral = sum(bond_hopping(u, V_sigma, V_pi) for u in octahedron)
M = 4 * V_sigma / 3 - 8 * V_pi / (3 * np.sqrt(3))
assert np.allclose(hop[:, :3], M * np.eye(3), atol=1e-10)
assert np.allclose(hop[:, 3:], 0, atol=1e-10)
assert np.allclose(hop_octahedral, 0, atol=1e-10)


def orbital_matrix(ep, ed, ee, coupling):
    h = np.diag([ep] * 3 + [ed] * 3 + [ee] * 2).astype(complex)
    h[:3, 3:] = coupling
    h[3:, :3] = coupling.T
    return h


def full_matrix(ep=E_p, ed=E_d, ee=E_e, coupling=hop,
                zp=zeta_p, zd=zeta_d, interatomic=0.0):
    h = np.kron(orbital_matrix(ep, ed, ee, coupling), np.eye(2))
    h[:6, :6] += zp * LS_p
    h[6:, 6:] += zd * LS_d
    h[:6, 6:12] += interatomic * LS_p
    h[6:12, :6] += interatomic * LS_p
    return h


def quartet_minus_doublet(six):
    """Splitting of six ascending levels made of a quartet and a doublet."""
    if six[2] - six[1] > six[4] - six[3]:
        return np.mean(six[2:]) - np.mean(six[:2])
    return np.mean(six[:4]) - np.mean(six[4:])


def exact_splitting(**changes):
    levels = np.linalg.eigvalsh(full_matrix(**changes))
    return quartet_minus_doublet(levels[-6:])


def perturbation(ep, ed, ee, m, zp, zd):
    gap = np.sqrt((ep - ed)**2 + 4 * m**2)
    top = (ep + ed + gap) / 2
    wd = (1 - (ep - ed) / gap) / 2
    wp = 1 - wd
    first = 1.5 * (wp * zp - wd * zd)
    internal = -0.75 * wp * wd * (zp + zd)**2 / gap
    from_e = 1.5 * wd * zd**2 / (top - ee)
    return gap, top, wp, wd, first, internal, from_e


G, E_A, w_p, w_d, D1, D2_internal, D2_e = perturbation(
    E_p, E_d, E_e, M, zeta_p, zeta_d)
D_exact = exact_splitting()

# Orbital weights from eigenvectors
values, vectors = np.linalg.eigh(orbital_matrix(E_p, E_d, E_e, hop))
d_weight = np.sum(abs(vectors[3:, -3:])**2) / 3
assert np.isclose(d_weight, w_d, atol=1e-10)
assert np.allclose(values[-3:], E_A)
assert np.isclose(w_d / w_p, (values[-1] - E_p) / (values[-1] - E_d))

# Symmetry blocks against the full spectrum
c = np.sqrt(1.5) * zeta_d
block7 = np.array([[E_p - zeta_p, M], [M, E_d + zeta_d]])
block8 = np.array([[E_p + zeta_p / 2, M, 0],
                   [M, E_d - zeta_d / 2, c], [0, c, E_e]])
levels7, levels8 = np.linalg.eigvalsh(block7), np.linalg.eigvalsh(block8)
block_levels = np.sort(np.r_[np.repeat(levels7, 2), np.repeat(levels8, 4)])
assert np.allclose(block_levels, np.linalg.eigvalsh(full_matrix()),
                   atol=1e-10)

# The error left after second order must fall as the cube of spin-orbit
remainders = []
for s in (0.04, 0.02):
    exact = exact_splitting(zp=s * zeta_p, zd=s * zeta_d)
    remainders.append(exact - s * D1 - s**2 * (D2_internal + D2_e))
remainder_ratio = remainders[0] / remainders[1]
assert 7.5 < remainder_ratio < 8.5

# Causes of inversion and limiting cases
D_no_d_so = exact_splitting(zd=0.0)
assert D_exact < 0 < D_no_d_so
D_pure_p = exact_splitting(ep=2.0, coupling=0 * hop)
assert np.isclose(D_pure_p, 1.5 * zeta_p)
pure_d = [exact_splitting(ep=-50.0, ed=offset, coupling=0 * hop)
          for offset in (0.0, 0.05, 1.0)]
assert abs(pure_d[0]) < 1e-10 and pure_d[1] < 0 and pure_d[2] < 0

# Thresholds for inversion
delta_first = abs(M) * (zeta_d - zeta_p) / np.sqrt(zeta_p * zeta_d)
delta_exact = brentq(lambda q: exact_splitting(ep=q), -1, 3)
weak = 0.01
delta_weak = brentq(lambda q: exact_splitting(
    ep=q, zp=weak * zeta_p, zd=weak * zeta_d), -1, 3)
assert abs(delta_weak - delta_first) < 0.005
zp_first = zeta_d * w_d / w_p
zp_exact = brentq(lambda q: exact_splitting(zp=q), 0.05, 0.5)

# Contrasting cases
deep_Ep, heavy_zp = 6.0, 0.40
deep = perturbation(deep_Ep, E_d, E_e, M, zeta_p, zeta_d)
D_deep = exact_splitting(ep=deep_Ep)
D_heavy = exact_splitting(zp=heavy_zp)
assert 0 < D_deep < D_pure_p and D_heavy > 0

# Sizes of neglected effects
E_4p, coupling_4p, zeta_4p = 8.0, 2.0, 0.03
extended = np.zeros((22, 22), dtype=complex)
extended[:16, :16] = full_matrix()
extended[16:, 16:] = E_4p * np.eye(6) + zeta_4p * LS_p
extended[:6, 16:] = coupling_4p * np.eye(6)
extended[16:, :6] = coupling_4p * np.eye(6)
levels_4p = np.linalg.eigvalsh(extended)
shift_4p = quartet_minus_doublet(levels_4p[-12:-6]) - D_exact
inter = 0.1 * np.sqrt(zeta_p * zeta_d)
shift_inter = max(abs(exact_splitting(interatomic=q) - D_exact)
                  for q in (-inter, inter))
field = 0.2
shift_field = max(abs(exact_splitting(ee=E_e + q) - D_exact)
                  for q in (-field, field))
shift_hop = max(abs(exact_splitting(coupling=q * hop) - D_exact)
                for q in (0.9, 1.1))
total_shift = abs(shift_4p) + shift_inter + shift_field + shift_hop
assert total_shift < abs(D_exact)
temperature = 300.0
kT = k_boltzmann * temperature / charge
boltzmann = 4 * np.exp(-abs(D_exact) / kT)
quartet_share = boltzmann / (2 + boltzmann)


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Rough model parameters, CuCl regime")
show("E_p", E_p, digits=2)
show("E_d (t2)", E_d, digits=2)
show("E_e", E_e, digits=2)
show("zeta_p", zeta_p, digits=3)
show("zeta_d", zeta_d, digits=3)
show("V_pd_sigma", V_sigma, digits=2)
show("V_pd_pi", V_pi, digits=2)
print("Mixing and splitting; Delta = E(Gamma8) - E(Gamma7)")
show("M from rotated bond orbitals", hop[0, 0])
show("largest octahedral p-d sum", np.max(abs(hop_octahedral)), digits=6)
show("separation G of the two triplets", G)
show("upper triplet energy E_A", E_A)
show("p weight", w_p, "(no unit)")
show("d weight", w_d, "(no unit)")
show("p part of first-order Delta", 1.5 * w_p * zeta_p)
show("d part of first-order Delta", -1.5 * w_d * zeta_d)
show("first-order Delta", D1)
show("second order, lower triplet", D2_internal)
show("second order, e level", D2_e)
show("Delta through second order", D1 + D2_internal + D2_e)
show("Delta, full diagonalization", D_exact)
show("same in meV", 1000 * D_exact, "meV", 1)
show("upper Gamma7 energy", levels7[-1])
show("upper Gamma8 energy", levels8[-1])
show("remainder ratio on halving spin-orbit", remainder_ratio,
     "(no unit)", 2)
show("Delta without d spin-orbit", D_no_d_so)
show("Delta of pure p", D_pure_p)
show("Delta of pure d, t2 level with e", abs(pure_d[0]))
show("Delta of pure d, t2 1 eV above e", pure_d[2])
print("Inversion thresholds and contrasts")
show("threshold E_p-E_d, first order", delta_first)
show("threshold E_p-E_d, full", delta_exact)
show("threshold E_p-E_d, spin-orbit x 0.01", delta_weak)
show("critical zeta_p, first order", zp_first)
show("critical zeta_p, full", zp_exact)
show("deep d shell: E_p-E_d", deep_Ep - E_d, digits=1)
show("deep d shell: d weight", deep[3], "(no unit)")
show("deep d shell: first-order Delta", deep[4])
show("deep d shell: full Delta", D_deep)
show("heavier anion: zeta_p", heavy_zp, digits=2)
show("heavier anion: full Delta", D_heavy)
print("Neglected effects (rough assumed strengths)")
print(f"metal 4p: E={E_4p:.1f}, coupling={coupling_4p:.1f}, "
      f"zeta={zeta_4p:.2f} eV")
show("shift from metal 4p", shift_4p)
show("interatomic spin-orbit constant", inter)
show("shift from interatomic spin-orbit, size", shift_inter)
show(f"shift from e level moved {field:.1f} eV, size", shift_field)
show("shift from 10% hopping change, size", shift_hop)
show("sum of the four sizes", total_shift)
show("kT at 300 K", kT)
show("Gamma8 share of holes at k=0, 300 K", quartet_share, "(no unit)", 3)
print("success")
```

Output:

```
Rough model parameters, CuCl regime
E_p: -2.00 eV
E_d (t2): 0.00 eV
E_e: 0.00 eV
zeta_p: 0.070 eV
zeta_d: 0.100 eV
V_pd_sigma: -0.85 eV
V_pd_pi: 0.40 eV
Mixing and splitting; Delta = E(Gamma8) - E(Gamma7)
M from rotated bond orbitals: -1.7492 eV
largest octahedral p-d sum: 0.000000 eV
separation G of the two triplets: 4.0297 eV
upper triplet energy E_A: 1.0148 eV
p weight: 0.2518 (no unit)
d weight: 0.7482 (no unit)
p part of first-order Delta: 0.0264 eV
d part of first-order Delta: -0.1122 eV
first-order Delta: -0.0858 eV
second order, lower triplet: -0.0010 eV
second order, e level: 0.0111 eV
Delta through second order: -0.0757 eV
Delta, full diagonalization: -0.0756 eV
same in meV: -75.6 meV
upper Gamma7 energy: 1.0734 eV
upper Gamma8 energy: 0.9977 eV
remainder ratio on halving spin-orbit: 7.92 (no unit)
Delta without d spin-orbit: 0.0263 eV
Delta of pure p: 0.1050 eV
Delta of pure d, t2 level with e: 0.0000 eV
Delta of pure d, t2 1 eV above e: -0.1345 eV
Inversion thresholds and contrasts
threshold E_p-E_d, first order: 0.6272 eV
threshold E_p-E_d, full: 0.5858 eV
threshold E_p-E_d, spin-orbit x 0.01: 0.6268 eV
critical zeta_p, first order: 0.2971 eV
critical zeta_p, full: 0.2813 eV
deep d shell: E_p-E_d: 6.0 eV
deep d shell: d weight: 0.0681 (no unit)
deep d shell: first-order Delta: 0.0876 eV
deep d shell: full Delta: 0.0876 eV
heavier anion: zeta_p: 0.40 eV
heavier anion: full Delta: 0.0413 eV
Neglected effects (rough assumed strengths)
metal 4p: E=8.0, coupling=2.0, zeta=0.03 eV
shift from metal 4p: -0.0074 eV
interatomic spin-orbit constant: 0.0084 eV
shift from interatomic spin-orbit, size: 0.0107 eV
shift from e level moved 0.2 eV, size: 0.0027 eV
shift from 10% hopping change, size: 0.0028 eV
sum of the four sizes: 0.0236 eV
kT at 300 K: 0.0259 eV
Gamma8 share of holes at k=0, 300 K: 0.097 (no unit)
success
```
